# Participation Ratio of Gaussian Random Vibrational Modes in Three Dimensions: test program

```python
# Result under test: a real mode with independent, equal-variance Gaussian
# displacement components in 3D has participation ratio p -> 3/5, where
#   p = (sum_i |u_i|^2)^2 / (N sum_i |u_i|^4),
# u_i = displacement vector of atom i, N = number of atoms.
# Also tested: finite-N mean and spread, plane-wave values, the effects of
# anisotropy, unequal masses and spatial correlation, and a spring network.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def participation(u):
    """Participation ratio; the last two axes are atom and component."""
    intensity = np.sum(np.abs(u)**2, axis=-1)
    return (intensity.sum(axis=-1)**2
            / (intensity.shape[-1] * (intensity**2).sum(axis=-1)))


# Radial moments of a unit-variance Gaussian vector, by quadrature
def radial_moment(power):
    return quad(lambda r: np.sqrt(2/np.pi) * r**(power + 2)
                * np.exp(-r*r/2), 0, np.inf)[0]


m2, m4, m6, m8 = [radial_moment(n) for n in (2, 4, 6, 8)]
assert np.allclose([m2, m4, m6, m8], [3, 15, 105, 945], rtol=1e-7)
p_limit = m2**2 / m4
assert abs(p_limit - 3/5) < 1e-8
relative_variance = (4*(m4 - m2**2)/m2**2 + (m8 - m4**2)/m4**2
                     - 4*(m6 - m2*m4)/(m2*m4))
spread_constant = p_limit**2 * relative_variance
assert abs(spread_constant - 24/125) < 1e-7
print(f"Mean |u|^2, unit component variance: {m2:.4f}")
print(f"Mean |u|^4, unit component variance: {m4:.4f}")
print(f"Mean |u|^6 and |u|^8: {m6:.3f}, {m8:.3f}")
print(f"Limiting participation ratio: {p_limit:.6f}")
print(f"N times variance of p: {spread_constant:.6f}")

# Large sample, and non-Gaussian comparison
n_large = 300000
gauss = rng.normal(size=(n_large, 3))
p_large = participation(gauss)
p_uniform = participation(rng.uniform(-1, 1, size=(n_large, 3)))
assert abs(p_large - 3/5) < 0.005
assert abs(p_uniform - 15/19) < 0.005
print(f"Sampled Gaussian p, N = {n_large}: {p_large:.4f}")
print(f"Sampled uniform-component p: {p_uniform:.4f}"
      f" (formula {15/19:.4f})")

# Finite-size formulas
n_small = 4
p_small = participation(rng.normal(size=(200000, n_small, 3)))
mean_inverse = np.mean(1/(n_small*p_small))
assert abs(mean_inverse - 5/(3*n_small + 2)) < 0.002
print(f"Mean sum |e|^4, N = {n_small}: {mean_inverse:.4f}"
      f" (formula {5/(3*n_small + 2):.4f})")
n_mid = 200
p_mid = np.concatenate([participation(rng.normal(size=(5000, n_mid, 3)))
                        for _ in range(4)])
mean_formula = 3/5 + 18/(25*n_mid)
assert abs(p_mid.mean() - mean_formula) < 0.001
print(f"Mean p, N = {n_mid}: {p_mid.mean():.5f}"
      f" (formula {mean_formula:.5f})")
n_big = 1000
p_big = np.concatenate([participation(rng.normal(size=(1000, n_big, 3)))
                        for _ in range(4)])
spread_formula = np.sqrt(24/(125*n_big))
assert abs(p_big.std()/spread_formula - 1) < 0.06
print(f"Standard deviation of p, N = {n_big}: {p_big.std():.5f}"
      f" (formula {spread_formula:.5f})")

# Single plane waves, by direct lattice sums
side = 24
sites = np.array(list(itertools.product(range(side), repeat=3)))
n_sites = len(sites)
phase = 2*np.pi*(sites @ np.array([3, 1, 2]))/side
direction = np.array([1.0, 2.0, -1.0])
p_standing = participation(np.cos(phase)[:, None]*direction)
p_running = participation(np.exp(1j*phase)[:, None]*direction)
assert abs(p_standing - 2/3) < 1e-10
assert abs(p_running - 1) < 1e-10
print(f"Standing plane wave p: {p_standing:.6f}")
print(f"Running plane wave p: {p_running:.6f}")

# Anisotropic component variances
variances = np.array([1.0, 1.0, 4.0])
p_aniso = participation(gauss*np.sqrt(variances))
trace = variances.sum()
aniso_formula = trace**2/(trace**2 + 2*np.sum(variances**2))
assert abs(p_aniso - aniso_formula) < 0.005
print(f"p for component variances 1, 1, 4: {p_aniso:.4f}"
      f" (formula {aniso_formula:.4f})")

# Silica: displacement is eigenvector divided by square root of mass
mass_si, mass_o = 28.09, 16.00
masses = np.tile([mass_si, mass_o, mass_o], n_large//3)
p_mass = participation(gauss/np.sqrt(masses)[:, None])
site_variance = 1/np.array([mass_si, mass_o, mass_o])
mass_formula = 3/5*site_variance.mean()**2/np.mean(site_variance**2)
assert abs(p_mass - mass_formula) < 0.005
print(f"Input masses Si, O: {mass_si:.2f}, {mass_o:.2f} u")
print(f"Silica p from displacements: {p_mass:.4f}"
      f" (formula {mass_formula:.4f})")

# Silica-density block and size needed to separate 3/5 from 2/3
density = 2.2                                  # g/cm^3, rough
mean_mass = (mass_si + 2*mass_o)/3
atom_density = density*1000/(mean_mass*constants.atomic_mass)*1e-27
spacing = atom_density**(-1/3)                 # nm
block_spread = np.sqrt(spread_constant/n_sites)
n_separate = 9*spread_constant/(p_standing - p_limit)**2
print(f"Input rough silica density: {density:.1f} g/cm^3")
print(f"Atomic number density: {atom_density:.2f} nm^-3")
print(f"Block: {n_sites} atoms, edge {side*spacing:.3f} nm")
print(f"Independent-atom spread of p in block: {block_spread:.5f}")
print(f"Atoms for three-sigma separation: {n_separate:.1f}")
print(f"Edge for that separation: {n_separate**(1/3)*spacing:.3f} nm")

# Random sum of plane waves: a spatially correlated Gaussian field
waves = np.array([n for n in itertools.product(range(-5, 6), repeat=3)
                  if n > (0, 0, 0) and 14 <= sum(x*x for x in n) <= 18])
angles = 2*np.pi*(sites @ waves.T)/side
cosines, sines = np.cos(angles), np.sin(angles)
correlation_sum = np.sum(cosines.mean(axis=1)**4)
p_waves = []
for _ in range(400):
    field = (cosines @ rng.normal(size=(len(waves), 3))
             + sines @ rng.normal(size=(len(waves), 3)))
    p_waves.append(participation(field))
p_waves = np.array(p_waves)
wave_formula = block_spread*np.sqrt(correlation_sum)
assert abs(p_waves.mean() - 3/5) < 0.02
# finite number of waves adds second-order terms; sampling adds about 4%
assert abs(p_waves.std()/wave_formula - 1) < 0.25
wavelength = side*spacing/np.sqrt(np.mean(np.sum(waves**2, axis=1)))
n_correlated = n_separate*correlation_sum
print(f"Random-wave field: {len(waves)} wavevector pairs,"
      f" wavelength about {wavelength:.3f} nm")
print(f"Random-wave mean p: {p_waves.mean():.4f}")
print(f"Sum of fourth power of correlation: {correlation_sum:.3f}")
print(f"Random-wave spread of p: {p_waves.std():.5f}"
      f" (formula {wave_formula:.5f})")
print(f"Rough separation size with correlation: {n_correlated:.0f} atoms,"
      f" edge {n_correlated**(1/3)*spacing:.2f} nm")


# Normal modes of a disordered, unstressed spring network
def network_modes(cells, jitter, spring_width):
    box = 2*cells
    points = np.array([r for r in itertools.product(range(box), repeat=3)
                       if sum(r) % 2 == 0], dtype=float)
    count = len(points)
    difference = points[None, :, :] - points[:, None, :]
    difference -= box*np.round(difference/box)
    first, second = np.where(np.triu(
        np.abs(np.sum(difference**2, axis=2) - 2) < 1e-8, 1))
    shifts = rng.normal(scale=jitter, size=(count, 3))
    bonds = difference[first, second] + shifts[second] - shifts[first]
    bonds /= np.linalg.norm(bonds, axis=1)[:, None]
    springs = rng.uniform(1 - spring_width, 1 + spring_width, len(bonds))
    stretch = np.zeros((len(bonds), 3*count))
    rows = np.arange(len(bonds))
    for axis in range(3):
        stretch[rows, 3*first + axis] = -bonds[:, axis]
        stretch[rows, 3*second + axis] = bonds[:, axis]
    values, vectors = np.linalg.eigh(stretch.T @ (springs[:, None]*stretch))
    return values, participation(vectors.T.reshape(3*count, count, 3))


jitter, spring_width = 0.10, 0.50
spring_constant, network_mass = 40.0, 20.0     # N/m, u
middle_means = []
for cells in (4, 5):
    values, p_modes = network_modes(cells, jitter, spring_width)
    assert np.max(np.abs(values[:3])) < 1e-9 and values[3] > 1e-4
    total = len(values)
    middle_means.append(p_modes[total//4:3*total//4].mean())
middle_spread = p_modes[total//4:3*total//4].std()
top_mean = p_modes[-total//100:].mean()
frequencies = np.sqrt(np.maximum(values, 0)*spring_constant
                      / (network_mass*constants.atomic_mass))/(2e12*np.pi)
assert 0.45 < middle_means[-1] < 0.65
assert abs(middle_means[1] - middle_means[0]) < 0.05
assert top_mean < middle_means[-1]
print(f"Network inputs: spring {spring_constant:.0f} N/m,"
      f" mass {network_mass:.0f} u")
print(f"Spring half-width: {100*spring_width:.0f} percent of mean")
print(f"Site shift per axis: {100*jitter/np.sqrt(2):.1f}"
      " percent of bond length (standard deviation)")
print(f"Network size: {total//3} atoms, {total} modes")
print(f"Middle half of modes: {frequencies[total//4]:.2f} to"
      f" {frequencies[3*total//4 - 1]:.2f} THz")
print(f"Highest network frequency: {frequencies[-1]:.2f} THz")
print(f"Network mean p, middle half: {middle_means[-1]:.4f}")
print(f"Network spread of p, middle half: {middle_spread:.4f}")
print(f"Shift of mean p from 256 to {total//3} atoms:"
      f" {middle_means[1] - middle_means[0]:+.4f}")
print(f"Network mean p, highest 1 percent: {top_mean:.4f}")
print("all assertions hold")
```

Printed output:

```
Mean |u|^2, unit component variance: 3.0000
Mean |u|^4, unit component variance: 15.0000
Mean |u|^6 and |u|^8: 105.000, 945.000
Limiting participation ratio: 0.600000
N times variance of p: 0.192000
Sampled Gaussian p, N = 300000: 0.6003
Sampled uniform-component p: 0.7894 (formula 0.7895)
Mean sum |e|^4, N = 4: 0.3568 (formula 0.3571)
Mean p, N = 200: 0.60308 (formula 0.60360)
Standard deviation of p, N = 1000: 0.01362 (formula 0.01386)
Standing plane wave p: 0.666667
Running plane wave p: 1.000000
p for component variances 1, 1, 4: 0.5006 (formula 0.5000)
Input masses Si, O: 28.09, 16.00 u
Silica p from displacements: 0.5674 (formula 0.5681)
Input rough silica density: 2.2 g/cm^3
Atomic number density: 66.14 nm^-3
Block: 13824 atoms, edge 5.934 nm
Independent-atom spread of p in block: 0.00373
Atoms for three-sigma separation: 388.8
Edge for that separation: 1.805 nm
Random-wave field: 69 wavevector pairs, wavelength about 1.476 nm
Random-wave mean p: 0.6024
Sum of fourth power of correlation: 8.886
Random-wave spread of p: 0.01014 (formula 0.01111)
Rough separation size with correlation: 3455 atoms, edge 3.74 nm
Network inputs: spring 40 N/m, mass 20 u
Spring half-width: 50 percent of mean
Site shift per axis: 7.1 percent of bond length (standard deviation)
Network size: 500 atoms, 1500 modes
Middle half of modes: 8.24 to 13.22 THz
Highest network frequency: 16.53 THz
Network mean p, middle half: 0.5807
Network spread of p, middle half: 0.0230
Shift of mean p from 256 to 500 atoms: -0.0049
Network mean p, highest 1 percent: 0.1313
all assertions hold
```
